Light-induced bound state of H⁻: a worked estimate

Problem. I model an isolated H⁻ ion in a hydrogen process plasma as one electron in one dimension, bound by the zero-range well V(x) = −g δ(x), g > 0. The assumed detachment energy is D = 0.75 eV. Linearly polarised light of constant amplitude has photon energy ħω = 2 eV and cycle-averaged intensity I = 3.0 × 10¹⁵ W/cm². I want
(a) the intensity at which the light creates a second bound state,
(b) the two lowest energies at the given I,
(c) the shape of the ground state.
Premises: non-relativistic motion, dipole approximation, and |E| ≪ ħω for the dressed states.

Solution.

Moving frame. The electron has charge −e and the field is F cos ωt. A free electron obeys m d²α/dt² = −eF cos ωt, so it quivers as

α(t) = α₀ cos ωt, α₀ = eF/(mω²).

With x → x + α(t), and a phase change of the wavefunction, the field term disappears and the well becomes V(x + α(t)). Under the high-frequency premise I keep its cycle average. The delta function fires twice per cycle, each time with weight 1/√(α₀² − x²), hence

V₀(x) = −g/[π√(α₀² − x²)] for |x| < α₀, and 0 outside.

Scaling. Without light, κ = mg/ħ² = √(2mD)/ħ = 4.44 nm⁻¹. With s = x/α₀, β = κα₀ and E = −D p²/β², the dressed states obey

−ψ″ − (2β/π) ψ/√(1 − s²) = −p²ψ,

where the potential term is present for |s| < 1.

(a) An odd function vanishes at x = 0, so the bare well cannot bind it. The dressed well can. At threshold p = 0, with ψ(0) = 0 and ψ′(1) = 0. The Green function of −d²/ds² for these conditions is min(s, s′). Setting s = cos θ gives

ψ(θ) = (2β/π) ∫₀^{π/2} min(cos θ, cos θ′) ψ(θ′) dθ′.

On 120 midpoints, the largest eigenvalue ν of (2/π)∫min(…)dθ′ is 0.543. Thus

β_c = 1/ν = 1.84,
α_c = β_c/κ = 0.415 nm,
F_c = mω²α_c/e = 21.8 V/nm,
I_c = ½ε₀cF_c² = 6.30 × 10¹³ W/cm².

(b) At the given intensity,

F = √(2I/(ε₀c)) = 150 V/nm,
α₀ = 2.86 nm,
β = 12.7.

This β exceeds β_c, so the odd state is bound. I expand ψ in cosines (even) or sines (odd) that vanish at |s| = 4, using 120 functions of each parity. The wavenumbers are k = (n + ½)π/4 for n = 0, 1, … and k = nπ/4 for n = 1, 2, …, respectively. Because (1/π)∫₀^π cos(q cos θ)dθ = J₀(q), the matrix is

H(k, k′) = k²δ(k, k′) − (β/4)[J₀(k − k′) ± J₀(k + k′)],

with + for even and − for odd states; here δ(k, k′) is the Kronecker delta. Its lowest eigenvalues are −p², giving

even: p² = 9.90, E₀ = −D p²/β² = −46.0 meV,
odd: p² = 8.57, E₁ = −D p²/β² = −39.8 meV.

Both |E| lie below ħω/20, consistent with the high-frequency premise.

(c) At the centre,

V₀(0) = −2D/(πβ) = −37.6 meV,

which lies above E₀. Therefore ψ₀″(0)/ψ₀(0) = (2m/ħ²)[V₀(0) − E₀] > 0. The nodeless even ground state has a minimum at the centre and hence a lobe on each side: this is the dichotomy.

Answer: the second state appears at 6.30 × 10¹³ W/cm². At the given intensity the model ion has a two-lobed ground state at −46.0 meV and a light-induced odd state at −39.8 meV.